# Magnetic Feshbach resonance: scattering length and bound-state crossover from two channels: verification in Python

```python
# Result under test: an open channel coupled to one closed-channel state whose
# energy relative to threshold is E_c = dmu*(B - B_c) has
#     a(B) = a_bg*(1 - Delta/(B - B0)),
# and its weakly bound state, E = -hbar^2 kappa^2/(2 m_r), obeys
#     kappa + Rstar*kappa^2 = -(B - B0)/(a_bg*Delta),
# as long as all other terms of second and higher order in kappa are negligible,
# so that |E| goes from quadratic to linear in B0 - B.
# Symbols: m_r reduced mass, dmu difference of magnetic moments, a_bg background
# scattering length, Delta width, B0 pole, Rstar = hbar^2/(2 m_r a_bg Delta dmu).
# Internally lengths are in r0 and energies in hbar^2/(2 m_r r0^2).
# Open potential: barrier*exp(-r^2). Closed potential: r^2 (ground energy 3).
# Coupling: strength*exp(-r^2/2).
import numpy as np
from numpy.polynomial.legendre import Legendre
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, solve
from scipy.optimize import brentq

r0 = 4e-9
atom_mass_u = 40.0
m_r = 0.5 * atom_mass_u * const.atomic_mass
mu_B = const.physical_constants["Bohr magneton"][0]
dmu = 2.0 * mu_B
B_c = 20e-3
barrier_Hz = 30e6
coupling_Hz = 8e6
unit_J = const.hbar**2 / (2 * m_r * r0**2)
unit_Hz = unit_J / const.h
barrier = barrier_Hz / unit_Hz
strength = coupling_Hz / unit_Hz
R_OUT = 6.0                      # all short-range functions vanish beyond this


def form_factor(r, g):
    """Coupling times normalized harmonic ground state, radial form."""
    return g * 2 / np.pi**0.25 * r * np.exp(-r**2)


def zero_energy_constants(v0, g):
    """Return a_bg, A = int w u0, S = int int w u0(r<) f0(r>) w."""
    def outward(r, y):
        return [y[1], v0 * np.exp(-r * r) * y[0]]
    opts = dict(method="DOP853", rtol=1e-12, atol=1e-14)
    y = solve_ivp(outward, (0, R_OUT), [0.0, 1.0], **opts).y[:, -1]
    a_bg = R_OUT - y[0] / y[1]

    def inward(r, y):
        u, du, f, df, tail, _, _ = y
        v = v0 * np.exp(-r * r)
        w = form_factor(r, g)
        return [du, v * u, df, v * f, -w * f, -2 * w * u * tail, -w * u]
    start = [R_OUT - a_bg, 1.0, 1.0, 0.0, 0.0, 0.0, 0.0]
    y = solve_ivp(inward, (R_OUT, 0), start, **opts).y[:, -1]
    assert abs(y[0]) < 1e-8      # u0 is regular at the origin
    return a_bg, y[6], y[5]


def finite_elements(edges, n=14):
    """Nodes, weights and matrix of -d^2/dr^2 in a Lobatto element basis."""
    P = Legendre.basis(n - 1)
    x = np.concatenate(([-1.0], np.sort(P.deriv().roots().real), [1.0]))
    p = P(x)
    wt = 2 / (n * (n - 1) * p**2)
    gap = x[:, None] - x[None, :] + np.eye(n)
    D = p[:, None] / p[None, :] / gap
    np.fill_diagonal(D, 0.0)
    D[0, 0], D[-1, -1] = -n * (n - 1) / 4, n * (n - 1) / 4
    stiff = D.T @ (wt[:, None] * D)
    size = (len(edges) - 1) * (n - 1) + 1
    r, weight, K = np.zeros(size), np.zeros(size), np.zeros((size, size))
    for k in range(len(edges) - 1):
        h = edges[k + 1] - edges[k]
        s = slice(k * (n - 1), k * (n - 1) + n)
        r[s] = edges[k] + h * (x + 1) / 2
        weight[s] += wt * h / 2
        K[s, s] += stiff * 2 / h
    r, weight, K = r[1:], weight[1:], K[1:, 1:]     # u(0) = 0
    return r, weight, K / np.sqrt(np.outer(weight, weight))


short = finite_elements(np.arange(0, 7.0))
long_edges = np.concatenate((np.arange(0, 7.0), 6.0 * 2.0**np.arange(1, 16)))
long_grid = finite_elements(long_edges)


def direct_a(E_c, v0, g):
    """Scattering length from the coupled zero-energy equations."""
    r, wt, K = short
    n = len(r)
    M = np.zeros((n + 1, n + 1))
    M[:n, :n] = K + np.diag(v0 * np.exp(-r**2))
    M[:n, n] = M[n, :n] = form_factor(r, g) * np.sqrt(wt)
    M[n, n] = E_c
    rhs = np.zeros(n + 1)
    rhs[n - 1] = 1 / np.sqrt(wt[-1])                # unit slope at R_OUT
    return R_OUT - solve(M, rhs)[n - 1] / np.sqrt(wt[-1])


def direct_a_full(E_c, v0, g):
    """The same with the complete closed channel, not one state."""
    r, wt, K = short
    n = len(r)
    M = np.zeros((2 * n - 1, 2 * n - 1))
    M[:n, :n] = K + np.diag(v0 * np.exp(-r**2))
    M[n:, n:] = (K + np.diag(r**2 + E_c - 3.0))[:-1, :-1]
    i = np.arange(n - 1)
    M[i, n + i] = M[n + i, i] = g * np.exp(-r[:-1]**2 / 2)
    rhs = np.zeros(2 * n - 1)
    rhs[n - 1] = 1 / np.sqrt(wt[-1])
    return R_OUT - solve(M, rhs)[n - 1] / np.sqrt(wt[-1])


def lowest_state(E_c):
    """Lowest energy and closed-channel weight by diagonalization."""
    r, wt, K = long_grid
    n = len(r) - 1                                  # u = 0 at the far edge
    H = np.zeros((n + 1, n + 1))
    H[:n, :n] = K[:n, :n] + np.diag(barrier * np.exp(-r[:n]**2))
    H[:n, n] = H[n, :n] = form_factor(r[:n], strength) * np.sqrt(wt[:n])
    H[n, n] = E_c
    val, vec = eigh(H, subset_by_index=[0, 0])
    return val[0], vec[n, 0]**2


def bare_energy(B):
    return dmu * (B - B_c) / unit_J


def resonance(v0, g):
    """a_bg (m), Delta (T), B0 (T), Rstar (m), A and S (internal units)."""
    a, A, S = zero_energy_constants(v0, g)
    Delta = A**2 * unit_J / (a * dmu)
    B0 = B_c + S * unit_J / dmu
    Rstar = const.hbar**2 / (2 * m_r * a * r0 * Delta * dmu)
    return a * r0, Delta, B0, Rstar, A, S


# Scattering law: repulsive, weakly attractive and binding backgrounds
background_lengths = []
for v0 in (barrier, -1.0, -6.0):
    abg, Dl, Bp, _, _, _ = resonance(v0, strength)
    background_lengths.append(abg)
    for t in (-3.0, -0.4, 0.3, 1.0, 2.5):
        B = Bp + t * Dl
        law = abg * (1 - Dl / (B - Bp))
        exact = r0 * direct_a(bare_energy(B), v0, strength)
        assert abs(exact - law) < 1e-6 * (abs(abg) + abs(law))
assert background_lengths[0] > 0 > background_lengths[1]

a_bg, Delta, B0, Rstar, A, S = resonance(barrier, strength)
B_cross = 0.75 * a_bg * Delta / Rstar

print(f"atom mass {atom_mass_u:.0f} u, range r0 {r0*1e9:.1f} nm")
print(f"barrier/h {barrier_Hz/1e6:.1f} MHz, coupling/h {coupling_Hz/1e6:.1f} MHz")
print(f"energy unit hbar^2/(2 m_r r0^2)/h = {unit_Hz/1e6:.4f} MHz")
print(f"dmu = {dmu/mu_B:.1f} Bohr magnetons, dmu/h = {dmu/const.h/1e9:.4f} kHz/uT")
print(f"bare crossing B_c = {B_c*1e3:.4f} mT")
print(f"level shift S/h = {S*unit_Hz/1e6:.5f} MHz")
print(f"a_bg = {a_bg*1e9:.4f} nm")
print(f"Delta = {Delta*1e6:.4f} uT")
print(f"B0 = {B0*1e3:.6f} mT, B0 - B_c = {(B0-B_c)*1e6:.4f} uT")
print(f"Rstar = {Rstar*1e9:.3f} nm, Rstar/r0 = {Rstar/r0:.3f}")
print(f"crossover distance B0 - B = {B_cross*1e6:.5f} uT")
print("scattering length: (B-B0)/Delta, B-B0 (uT), a direct (nm), a law (nm)")
for t in (-2.0, -0.5, -0.1, 0.1, 0.5, 1.0, 3.0):
    B = B0 + t * Delta
    exact = r0 * direct_a(bare_energy(B), barrier, strength)
    law = a_bg * (1 - Delta / (B - B0))
    # adding zero after rounding removes a meaningless minus sign
    print(f"  {t:5.1f} {t*Delta*1e6:10.4f} {round(exact*1e9, 4)+0.0:10.4f}"
          f" {round(law*1e9, 4)+0.0:10.4f}")

# Bound state from diagonalization against the quadratic equation for kappa
rows, remainder = [], {}
for m in (0.01, 0.1, 1.0, 10.0, 100.0):
    dB = m * B_cross
    E, Z = lowest_state(bare_energy(B0 - dB))
    x = dB / (a_bg * Delta)
    kappa = (np.sqrt(1 + 4 * Rstar * x) - 1) / (2 * Rstar)
    E_law = -(const.hbar * kappa)**2 / (2 * m_r * unit_J)
    E_quad = -(const.hbar * x)**2 / (2 * m_r * unit_J)
    E_line = -dmu * dB / unit_J
    q = Rstar * kappa
    Z_law = 2 * q / (1 + 2 * q)
    power = Z * E_line / E
    power_law = 2 * (1 + q) / (1 + 2 * q)
    assert E < 0
    assert abs(E_law / E - 1) < 2 * r0 / Rstar      # other kappa^2 terms neglected
    assert abs(Z - Z_law) < 2 * r0 / Rstar
    assert abs(power - power_law) < 2 * r0 / Rstar
    k_exact = np.sqrt(-E) / r0
    remainder[m] = (x - k_exact - Rstar * k_exact**2) / (k_exact**2 * r0)
    rows.append((m, dB, E, E_law, E_quad, E_line, Z, Z_law, power, power_law,
                 k_exact, a_bg * (1 + Delta / dB)))

print("bound energy E/h in kHz: (B0-B)/crossover, B0-B (uT),")
print("  diagonalized, kappa equation, quadratic law, line dmu(B-B0)")
for w in rows:
    e = [v * unit_Hz / 1e3 for v in w[2:6]]
    print(f"  {w[0]:6.2f} {w[1]*1e6:9.5f} " + " ".join(f"{v:12.5g}" for v in e))
print("state: (B0-B)/crossover, Z diag., Z law, exponent diag., law,")
print("  1/kappa (nm), a (nm), kappa*r0")
for w in rows:
    print(f"  {w[0]:6.2f} {w[6]:.4f} {w[7]:.4f} {w[8]:.4f} {w[9]:.4f}"
          f" {1e9/w[10]:11.5g} {w[11]*1e9:11.5g} {w[10]*r0:.5f}")

# In this example the neglected terms are of order r0*kappa^2, with a nearly
# constant coefficient; for other potentials it can be much larger than r0
assert abs(remainder[1.0]) < 2
assert abs(remainder[10.0] / remainder[1.0] - 1) < 0.2
print(f"neglected term / (r0 kappa^2): {remainder[1.0]:.4f}, {remainder[10.0]:.4f}")

# The two limits
assert abs(rows[0][2] / rows[0][4] - 1) < 0.02
assert abs(rows[0][10] * rows[0][11] - 1) < 0.02
assert rows[-1][8] < 1.1 and rows[-1][6] > 0.9

# Closed-channel weight equals the slope of the level divided by dmu
step = 0.01 * B_cross
E_hi = lowest_state(bare_energy(B0 - B_cross + step))[0]
E_lo = lowest_state(bare_energy(B0 - B_cross - step))[0]
slope = (E_hi - E_lo) * unit_J / (2 * step * dmu)
assert abs(slope - rows[2][6]) < 1e-3
print(f"slope/dmu at crossover: {slope:.4f}, eigenvector weight {rows[2][6]:.4f}")

# No bound state on the other side of the resonance
assert lowest_state(bare_energy(B0 + B_cross))[0] > -1e-10

# In the one-state equations the level returns to the bare line through B_c far
# below threshold. E_c = -200 is a formal test value: it would need B = -93 mT,
# far outside the range where one closed state with a linear shift is realistic.
E_deep = lowest_state(-200.0)[0]
assert abs(E_deep + 200.0) < 0.1 * S
print(f"deep level: bare E_c/h = {-200*unit_Hz/1e6:.2f} MHz,"
      f" remaining shift/S = {(-200.0-E_deep)/S:.4f}")

# One-state assumption: width error with a complete closed channel goes as W^2
width_error = []
for g in (strength, strength / 2):
    a, Ag, Sg = zero_energy_constants(barrier, g)
    d = Ag**2 / a
    pole = brentq(lambda e: 1 / direct_a_full(e, barrier, g),
                  Sg - 0.5 * d, Sg + 0.5 * d, xtol=1e-13)
    node = brentq(lambda e: direct_a_full(e, barrier, g),
                  Sg + 0.5 * d, Sg + 1.5 * d, xtol=1e-13)
    width_error.append((node - pole) / d - 1)
assert abs(width_error[0]) < 0.05
assert 3.5 < width_error[0] / width_error[1] < 4.5
print(f"full closed channel changes Delta by {100*width_error[0]:.3f} %,")
print(f"  at half the coupling by {100*width_error[1]:.3f} %")

print("no test failed")
```

Output:

```
atom mass 40 u, range r0 4.0 nm
barrier/h 30.0 MHz, coupling/h 8.0 MHz
energy unit hbar^2/(2 m_r r0^2)/h = 15.7931 MHz
dmu = 2.0 Bohr magnetons, dmu/h = 27.9925 kHz/uT
bare crossing B_c = 20.0000 mT
level shift S/h = 0.84236 MHz
a_bg = 2.0374 nm
Delta = 46.1185 uT
B0 = 20.030092 mT, B0 - B_c = 30.0924 uT
Rstar = 96.069 nm, Rstar/r0 = 24.017
crossover distance B0 - B = 0.73357 uT
scattering length: (B-B0)/Delta, B-B0 (uT), a direct (nm), a law (nm)
   -2.0   -92.2369     3.0562     3.0562
   -0.5   -23.0592     6.1123     6.1123
   -0.1    -4.6118    22.4119    22.4119
    0.1     4.6118   -18.3370   -18.3370
    0.5    23.0592    -2.0374    -2.0374
    1.0    46.1185     0.0000     0.0000
    3.0   138.3554     1.3583     1.3583
bound energy E/h in kHz: (B0-B)/crossover, B0-B (uT),
  diagonalized, kappa equation, quadratic law, line dmu(B-B0)
    0.01   0.00734   -0.0015177   -0.0015174   -0.0015401     -0.20534
    0.10   0.07336     -0.13472     -0.13449     -0.15401      -2.0534
    1.00   0.73357      -6.8923      -6.8448      -15.401      -20.534
   10.00   7.33565      -144.46      -142.81      -1540.1      -205.34
  100.00  73.35653      -1853.9      -1829.6  -1.5401e+05      -2053.4
state: (B0-B)/crossover, Z diag., Z law, exponent diag., law,
  1/kappa (nm), a (nm), kappa*r0
    0.01 0.0147 0.0147 1.9855 1.9853       12903       12811 0.00031
    0.10 0.1232 0.1229 1.8785 1.8771      1369.5        1283 0.00292
    1.00 0.5043 0.5000 1.5026 1.5000      191.48      130.13 0.02089
   10.00 0.8307 0.8204 1.1809 1.1796      41.824      14.847 0.09564
  100.00 0.9552 0.9424 1.0579 1.0576      11.675      3.3184 0.34262
neglected term / (r0 kappa^2): -0.3308, -0.3332
slope/dmu at crossover: 0.5043, eigenvector weight 0.5043
deep level: bare E_c/h = -3158.62 MHz, remaining shift/S = 0.0083
full closed channel changes Delta by -0.033 %,
  at half the coupling by -0.008 %
no test failed
```
